\section*{Counting Minority-Spin Bands and the Moment of Half-Metallic Co2MnSi}

\section*{Question}

I am trying to predict the magnetic moment of the full Heusler compound Co$_2$MnSi, which is considered as an electrode for magnetic tunnel junctions. I am told that it is half-metallic: majority-spin bands cross the Fermi level, while the Fermi level lies in a gap of the minority-spin bands. I am also told that exactly twelve minority bands are occupied, and that the moment then follows from the number of valence electrons.

I cannot find the twelve. Two Co atoms have ten $d$ orbitals per spin, Mn has five, and Si has one $s$ and three $p$ orbitals, which makes nineteen. Why does the gap come after the twelfth? What moment per formula unit follows, and why should it be an integer in a metal?

\section*{Answer}

\subsection*{What is assumed}

The crystal is perfectly ordered, with one formula unit per primitive cell, at zero temperature and without spin-orbit coupling. Each band then has a definite spin and holds one electron per cell. I take the minority gap as given: the count below shows where a gap can lie, but does not prove that it is open everywhere in the Brillouin zone.

The nineteen orbitals are the right set to count if the Co and Mn $4s$ and $4p$ orbitals, which they leave out, add no further occupied minority band. Those orbitals may mix into the occupied bands without changing their number.

\subsection*{Sorting the orbitals by symmetry}

Work at $\Gamma$ ($\mathbf k=0$), where all cells have the same phase. Put Si at the origin, Mn at $\tfrac a2(1,1,1)$, and the two Co atoms at $\tfrac a4(1,1,1)$ and $\tfrac{3a}4(1,1,1)$. Inversion about Si exchanges the Co atoms, so we use
\[
|\pm\rangle=\frac{|\mathrm{Co}_1\rangle\pm|\mathrm{Co}_2\rangle}{\sqrt2}
\]
for each of the five $d$ orbitals. The even combinations transform like the orbitals themselves: $e_g$ (the pair $3z^2-r^2$, $x^2-y^2$) and $t_{2g}$ (the triple $yz$, $zx$, $xy$).

For the odd ones, note that the function $xyz$ is positive at the four Co$_1$ neighbours of Si and negative at the four Co$_2$ neighbours. An odd combination therefore transforms like $xyz$ times the orbital. For the orbital $yz$ this is $x\,y^2z^2$, which transforms like $x$. The odd triple is thus $t_{1u}$, the symmetry of a $p$ triple. The odd pair is called $e_u$. In total:

\begin{itemize}
\item Co $d$: $e_g+t_{2g}+e_u+t_{1u}$ (10 states)
\item Mn $d$: $e_g+t_{2g}$ (5 states)
\item Si: $a_{1g}$ from $s$ and $t_{1u}$ from $p$ (4 states)
\end{itemize}

Only states of equal symmetry mix. The Co and Mn $e_g$ and $t_{2g}$ sets form five bonding and five antibonding states. The Co $t_{1u}$ triple can mix with Si $p$. The $e_u$ pair has no partner in this set of orbitals. What remains is to find the energy order.

\subsection*{Co--Co hopping separates $e_u$ from $t_{1u}$}

Let $V_\sigma,V_\pi,V_\delta$ be the hopping integrals between $d$ orbitals on neighbouring Co atoms, with angular momentum 0, 1, 2 about the bond. Each Co has six Co neighbours, at $\pm a/2$ along $x,y,z$, all of the other kind.

Take $3z^2-r^2$. Along the two $z$ bonds it is a pure $\sigma$ orbital and contributes $2V_\sigma$. Referred to the $x$ axis, the normalized orbital is
\[
d_{3z^2-r^2}=-\tfrac12\,d_{3x^2-r^2}-\tfrac{\sqrt3}{2}\,d_{y^2-z^2},
\]
so an $x$ bond gives $\tfrac14V_\sigma+\tfrac34V_\delta$, and a $y$ bond gives the same. The sum is
\[
T_e=2V_\sigma+4\left(\tfrac14V_\sigma+\tfrac34V_\delta\right)=3V_\sigma+3V_\delta .
\]
The orbital $xy$ is of $\delta$ type along the two $z$ bonds and of $\pi$ type along the four others, hence $T_t=4V_\pi+2V_\delta$.

An even combination has energy $E_{\rm Co}+T$, an odd one $E_{\rm Co}-T$:
\begin{align*}
E(e_u)&=E_{\rm Co}-3V_\sigma-3V_\delta,\\
E(t_{1u})&=E_{\rm Co}-4V_\pi-2V_\delta\quad\text{(before mixing with Si)}.
\end{align*}
With the usual signs $V_\sigma<0$, $V_\pi>0$ and a small $V_\delta$, the $e_u$ pair is pushed up and the $t_{1u}$ triple down.

For numbers I take round model parameters: $E_{\rm Co}=0$, $V_\sigma=-0.30$, $V_\pi=0.20$, $V_\delta=-0.05$~eV. Then
\begin{align*}
E(e_u)&=0.90+0.15=1.05\ \text{eV},\\
E(t_{1u})&=-0.80+0.10=-0.70\ \text{eV}.
\end{align*}

\subsection*{Mixing with Mn and Si}

Each Co has four Mn neighbours in directions such as $\mathbf n=(1,1,1)/\sqrt3$. We need the $\sigma$, $\pi$ and $\delta$ weights of an orbital about $\mathbf n$. Write the orbitals as quadratic forms of equal norm,
\[
f_{yz}=\sqrt3\,yz,\qquad f_{z^2}=\tfrac12(2z^2-x^2-y^2).
\]
Of the five orbitals quantized along $\mathbf n$, only the $\sigma$ orbital is nonzero at $\mathbf n$, where it equals 1. The $\sigma$ weight is therefore $f(\mathbf n)^2$. Only the $\pi$ orbitals have a gradient perpendicular to $\mathbf n$ there, of length $\sqrt3$, so the $\pi$ weight is $|\nabla_\perp f|^2/3$. The $\delta$ weight is the remainder.

For $yz$: $f=1/\sqrt3$ and $\nabla f=(0,1,1)$. The component along $\mathbf n$ is $2/\sqrt3$, so $|\nabla_\perp f|^2=2-\tfrac43=\tfrac23$. The weights are $\tfrac13,\tfrac29,\tfrac49$.

For $3z^2-r^2$: $f=0$ and $\nabla f=(-1,-1,2)/\sqrt3$, which is perpendicular to $\mathbf n$ and has squared length 2. The weights are $0,\tfrac23,\tfrac13$.

The four bonds contribute equally, and cross terms between different orbitals cancel in the sum. An even Co combination couples to Mn through both Co atoms, which gives a factor $2\times4/\sqrt2=4\sqrt2$. With Co--Mn integrals $W_\sigma=-0.60$, $W_\pi=0.40$, $W_\delta=-0.10$~eV,
\begin{align*}
U_{e_g}&=4\sqrt2\left(\tfrac23W_\pi+\tfrac13W_\delta\right)=1.320\ \text{eV},\\
U_{t_{2g}}&=4\sqrt2\left(\tfrac13W_\sigma+\tfrac29W_\pi+\tfrac49W_\delta\right)=-0.880\ \text{eV}.
\end{align*}

For Si $p_x$ and Co $yz$, the $\sigma$ part is the product of the two amplitudes, $n_x f(\mathbf n)=\tfrac13$. The $\pi$ part is the scalar product of the perpendicular part of $\hat{\mathbf x}$ with $\nabla_\perp f/\sqrt3$:
\[
\frac{1}{\sqrt3}\left[\partial_xf-n_x(\mathbf n\cdot\nabla f)\right]
=\frac1{\sqrt3}\left[0-\frac1{\sqrt3}\frac2{\sqrt3}\right]=-\frac{2}{3\sqrt3}.
\]
The two Co atoms contribute with opposite signs, so the odd combination couples. With $P_\sigma=-0.40$ and $P_\pi=0.20$~eV,
\[
U_{t_{1u}}=4\sqrt2\left(\frac{P_\sigma}{3}-\frac{2P_\pi}{3\sqrt3}\right)=-1.190\ \text{eV}.
\]

Two levels $E_1,E_2$ coupled by $U$ satisfy $(E_1-E)(E_2-E)=U^2$. Solving this quadratic equation gives
\[
E_\pm=\frac{E_1+E_2}{2}\pm\sqrt{\left(\frac{E_1-E_2}{2}\right)^2+U^2}.
\]
The sign of $U$ drops out. I put minority Mn $d$ at $2.0$~eV, above Co $d$, because exchange on Mn raises its minority levels. Si $p$ is at $-4.0$~eV and Si $s$ at $-9.0$~eV. The even Co levels before mixing are $T_e=-1.05$ and $T_t=0.70$~eV. Thus, in eV,
\begin{align*}
e_g:&\quad 0.475\pm\sqrt{1.525^2+1.320^2}=-1.542,\ 2.492,\\
t_{2g}:&\quad 1.350\pm\sqrt{0.650^2+0.880^2}=0.256,\ 2.444,\\
t_{1u}:&\quad -2.350\pm\sqrt{1.650^2+1.190^2}=-4.384,\ -0.316.
\end{align*}

\subsection*{The twelve}

From the bottom upward:

\begin{center}
\begin{tabular}{lrrr}
Level & Energy (eV) & States & Running total\\
\hline
Si $s$ ($a_{1g}$) & $-9.000$ & 1 & 1\\
mainly Si $p$ ($t_{1u}$) & $-4.384$ & 3 & 4\\
Co--Mn bonding ($e_g$) & $-1.542$ & 2 & 6\\
mainly Co ($t_{1u}$) & $-0.316$ & 3 & 9\\
Co--Mn bonding ($t_{2g}$) & $0.256$ & 3 & 12\\
\hline
Co ($e_u$) & $1.050$ & 2 & 14\\
antibonding ($t_{2g}$, $e_g$) & $2.444$, $2.492$ & 5 & 19
\end{tabular}
\end{center}

The gap at $\Gamma$ is $1.050-0.256=0.794$~eV. Multiplying all hopping integrals by 0.7 or by 1.3, at fixed on-site energies, still leaves twelve states below $e_u$. The order is nevertheless a matter of energies: symmetry gives the sizes of the groups, not their sequence. Changing the Si--Co coupling by itself is enough to alter it, and so is lowering the Mn $d$ on-site energy far enough. With $P_\sigma=-0.80$, $P_\pi=0.37$~eV the Co $t_{1u}$ triple rises to $0.49$~eV, above $t_{2g}$. With $-1.0$ and $0.45$~eV it reaches $0.96$~eV and the gap shrinks to about $0.09$~eV. The count stays twelve in both cases. In the usual band-structure picture of the real compound the gap lies between the Co $t_{1u}$ and $e_u$ states, so neither the top level in the table nor the value $0.794$~eV should be read as a property of Co$_2$MnSi.

If a gap stays open throughout the zone, the number of bands below it is the same at every $\mathbf k$, because a band could change sides only by crossing the gap. Counting at $\Gamma$ is then enough.

\subsection*{From twelve bands to the moment}

Removing the noble-gas cores leaves 9 valence electrons for Co, 7 for Mn and 4 for Si:
\[
N_v=2\times9+7+4=29 .
\]
The minority spin takes $N_\downarrow=12$. The rest have majority spin, $N_\uparrow=29-12=17$. With spin $g$-factor 2, each unpaired spin contributes one Bohr magneton, so
\[
\frac{M}{\mu_B}=N_\uparrow-N_\downarrow=(N_v-12)-12=N_v-24=5 .
\]
The predicted moment of Co$_2$MnSi is $5\,\mu_B$ per formula unit.

Replacing Si by Al removes one electron, so Co$_2$MnAl would have $4\,\mu_B$ if it kept the same gap. At $N_v=24$ the rule gives zero. At the other end, nineteen orbitals hold at most nineteen majority electrons, so within this set the rule cannot go beyond $19-12=7\,\mu_B$.

\subsection*{Why an integer in a metal?}

The majority bands are partly filled, but their total occupation is fixed by subtraction. While the Fermi level stays in the minority gap, $N_\downarrow$ cannot change, and charge neutrality then fixes $N_\uparrow$. A somewhat larger exchange splitting moves the Fermi level within the gap and leaves the moment alone.

A toy calculation shows this. Spread each $\Gamma$ level into a uniform band of width $w$ and hold the minority levels fixed. For the majority spin, lower Mn $d$ by $x$ and Co $d$ by $x/3$, and fill both spins with 29 electrons up to a common Fermi level. The moments in $\mu_B$ are:

\begin{center}
\begin{tabular}{ccc}
$x$ (eV) & $w=0.3$ eV & $w=2.0$ eV\\
\hline
1.0 & 1.000 & 2.308\\
2.0 & 5.000 & 3.969\\
2.5 & 5.000 & 4.849\\
4.0 & 9.000 & 7.384
\end{tabular}
\end{center}

For the narrow width, the moment stays at 5 from $x=1.95$ to $2.70$~eV, on a grid of 0.05~eV. The wide bands close the 0.794~eV gap, and the moment then passes through 5 without stopping.

The narrow column has two other integers. At $x=1.0$~eV the Fermi level lies in the next minority gap, above $e_u$, so $N_\downarrow=14$ and $M=(29-28)\mu_B=1\,\mu_B$. At $x=4.0$~eV all nineteen majority states are full, leaving ten minority electrons and $9\,\mu_B$. An integer moment alone therefore does not identify the gap; the number of bands below it matters. The last plateau also depends on having left out the higher $s$ and $p$ bands.

\subsection*{What the small model does not show}

Away from $\Gamma$ the model's gap does not survive. On an $8\times8\times8$ mesh of $\mathbf k$ points, band 12 reaches $0.474$~eV while band 13 comes down to $0.000$~eV, an overlap of at least $0.474$~eV. Finer sampling raises the top of band 12 to about $0.50$~eV and leaves the bottom of band 13 at zero, where it touches band 12.

The low level can be traced to the zone-boundary point L, $\mathbf k=\frac{\pi}{a}(1,1,1)$. There the two Co neighbours along each axis contribute $e^{i\pi/2}+e^{-i\pi/2}=0$, so Co--Co hopping cancels. Now use inversion about Mn. Mn $d$ is even. Si $p$ is even too: the orbital changes sign, and the Si atom moves by $(a,a,a)$, which brings a second sign $e^{3i\pi}=-1$. The five odd Co combinations therefore couple to neither. Si $s$ is odd, since only the phase changes its sign, and could mix with one of the five, but the model contains no Si $s$ hopping. All five thus stay at $E_{\rm Co}=0$, the printed minimum of band 13.

So this model explains the grouping at $\Gamma$, but it is not evidence that Co$_2$MnSi is half-metallic. That needs a band calculation with the missing orbitals and longer hops. Density-functional calculations with common semilocal functionals do give the ordered compound a minority gap, of several tenths of an eV.

\subsection*{Real material and devices}

The program sets the cubic edge to $a=0.565$~nm, an input to be trusted to about two figures. The volume per formula unit is then $a^3/4\approx0.045$~nm$^3$, and the magnetization is
\[
\frac{5\mu_B}{0.045\ \text{nm}^3}\approx1.0\times10^3\ \text{kA/m},\qquad \mu_0 M_s\approx1.3\ \text{T}.
\]
Well-ordered samples at low temperature have a moment of roughly $5\,\mu_B$. The hopping parameters above are illustrative, not fitted to the compound. A device departs from the assumptions in several ways.

\textbf{Spin waves.} For free spin waves of energy $Dk^2$, expand the Bose factor in a geometric series. Each term is a Gaussian integral, and the density is
\[
n=\sum_{j\ge1}\int\!\frac{d^3k}{(2\pi)^3}\,e^{-jDk^2/k_BT}
=\zeta\!\left(\tfrac32\right)\left(\frac{k_BT}{4\pi D}\right)^{3/2}.
\]
Each spin wave removes $2\mu_B$. With a rough $D=5$~meV\,nm$^2$ at 300~K, the loss is about $0.06\,\mu_B$ per formula unit, or about 1\% of the moment.

\textbf{Thermal excitation across the gap.} For a band edge half the model's $\Gamma$ gap away, $0.397$~eV, the Boltzmann factor at 300~K is about $2\times10^{-7}$. This is negligible unless the Fermi level lies close to an edge. The estimate assumes a rigid gap; it leaves out minority states that thermal spin disorder can bring into the gap.

\textbf{Spin-orbit coupling.} A coupling of roughly 0.07~eV between states $0.397$~eV apart mixes in the other spin with a weight of order $(0.07/0.397)^2\approx3\%$. This treats the coupling constant as the full matrix element and is a rough scale on the high side. Diagonalizing the $\Gamma$ model with this coupling on all $d$ shells gives about 0.2--2\% minority weight for the majority levels cut by the Fermi level at $x=2.0$ and $2.5$~eV. It concerns the spin purity of such states; it is not a correction to subtract from $M$. Orbital moments are also left out. The free-electron $g$-factor in place of 2 would give $5.006\,\mu_B$.

\textbf{Disorder.} Replacing 1\% of Mn by Co adds $0.01\times(9-7)=0.02$ electrons and shifts the rule by $0.02\,\mu_B$, provided the gap survives with twelve minority states per formula unit still below it. For this defect that is doubtful: the minority $d$ levels of Co lie lower than those of Mn, so a Co atom on a Mn site can place states inside the gap. If defects or an interface put minority states at the Fermi level, $N_\downarrow$ is no longer fixed at twelve, and electron counting alone cannot give the moment. A moment near $5\,\mu_B$ is therefore consistent with half-metallicity but does not prove full spin polarization at a tunnel barrier.

The numerical output below lists most of the values used here.

\section*{Computed values}
\begin{verbatim}
Valence electrons Co, Mn, Si: 9 7 4
Valence electrons per Co2MnSi formula unit: 29
Model on-site energies Co d, Mn d, Si p, Si s (eV): 0.0 2.0 -4.0 -9.0
Co-Co sigma, pi, delta (eV): -0.3 0.2 -0.05
Co-Mn sigma, pi, delta (eV): -0.6 0.4 -0.1
Si p-Co d sigma, pi (eV): -0.4 0.2
Number of times each symmetry occurs at Gamma: {'a1g': 1, 'eg': 2, 't2g': 2, 'eu': 1, 't1u': 2}
Mixing element V for eg (eV): 1.320
Mixing element V for t2g (eV): -0.880
Mixing element V for t1u (eV): -1.190
Co t1u level before mixing with Si p (eV): -0.700
Gamma levels a1g, 1 states each (eV): -9.000
Gamma levels eg, 2 states each (eV): -1.542 2.492
Gamma levels t2g, 3 states each (eV): 0.256 2.444
Gamma levels eu, 2 states each (eV): 1.050
Gamma levels t1u, 3 states each (eV): -4.384 -0.316
Minority states below the empty e_u level: 12
Minority states left empty: 7
Model gap at Gamma (eV): 0.794
Whole zone: highest energy of band 12 (eV): 0.474
Whole zone: lowest energy of band 13 (eV): 0.000
Band 13 minimum minus band 12 maximum (eV): -0.474
Majority electrons per formula unit: 17
Spin moment per formula unit (Bohr magnetons): 5
Filling test, level widths narrow and wide (eV): 0.3 2.0
Narrow: moment locked for Mn exchange shift from (eV): 1.95
Narrow: moment locked for Mn exchange shift up to (eV): 2.70
Exchange shift 1.0 eV: moment narrow, wide (Bohr magnetons): 1.000 2.308
Exchange shift 2.0 eV: moment narrow, wide (Bohr magnetons): 5.000 3.969
Exchange shift 2.5 eV: moment narrow, wide (Bohr magnetons): 5.000 4.849
Exchange shift 4.0 eV: moment narrow, wide (Bohr magnetons): 9.000 7.384
Wide: number of grid points with the locked moment: 0
Rough cubic lattice parameter (nm): 0.565
Volume per formula unit (nm^3): 0.0451
Magnetization (kA/m): 1028
Magnetization times mu_0 (T): 1.29
Temperature (K): 300
Thermal energy (eV): 0.0259
Rough spin-wave stiffness (meV nm^2): 5.0
Spin-wave loss of moment (Bohr magnetons): 0.062
Spin-wave loss (percent): 1.2
Half of the model Gamma gap (eV): 0.397
Boltzmann factor to a minority edge half a gap away: 2.1e-07
Rough spin-orbit energy (eV): 0.07
Order of spin-orbit admixture (percent): 3.1
Moment with the electron g-factor (Bohr magnetons): 5.0058
Shift for 1 percent Co on Mn sites, gap kept (Bohr magnetons): 0.02
\end{verbatim}
